# How much iodine zinc sulfide consumes in a closed vessel

## Problem

Solid zinc sulfide is heated with iodine vapour in a sealed vessel. The reaction is

\[
\mathrm{ZnS(s)+I_2(g)\rightleftharpoons ZnI_2(g)+\tfrac12\,S_2(g)},\qquad
K=\frac{p_{\mathrm{ZnI_2}}\;p_{\mathrm{S_2}}^{1/2}}{p_{\mathrm{I_2}}}=0.5\ \mathrm{bar}^{1/2}.
\]

The volume and the temperature are fixed. The iodine pressure before any reaction, taken at the reaction temperature, is \(p_0=1\) bar. No product is present at the start, and some ZnS is left at the end.

(a) What fraction \(x\) of the iodine is consumed, and is the answer unique?

(b) How does the answer depend on \(p_0\), and what changes if the total pressure is held fixed instead of the volume?

(c) The vessel is a 20 cm³ ampoule at 1100 K. How much iodine must be loaded, how much ZnS goes into the vapour, and how far do a temperature error and the neglected vapour species move \(x\)?

The gases are taken as ideal, and the vapour is taken to contain I₂, ZnI₂ and S₂ alone until part (c).

The value of \(K\) belongs to the equation as written. Doubling every coefficient would square the constant, giving \(0.25\) bar for the same equilibrium.

## First estimate by scaling

If a fraction \(x\) reacts, the ZnI₂ pressure is \(xp_0\) and the S₂ pressure is \(xp_0/2\), because each I₂ molecule consumed yields one ZnI₂ and half an S₂. For a first estimate, leave the iodine pressure at its starting value \(p_0\). Then

\[
K\approx\frac{xp_0\,(xp_0/2)^{1/2}}{p_0}=\frac{x^{3/2}p_0^{1/2}}{\sqrt2}.
\]

Multiplying by \(\sqrt2/p_0^{1/2}\) and raising both sides to the power \(2/3\) gives

\[
x_{\rm est}=\left(\frac{2K^2}{p_0}\right)^{1/3}.
\]

The extent is thus governed by the dimensionless ratio \(\kappa=K/p_0^{1/2}\), and it grows as \(\kappa^{2/3}\) while little iodine is used. For the data of the problem,

\[
x_{\rm est}=(2\times0.25)^{1/3}=0.79.
\]

This value contradicts the assumption behind it, since the iodine pressure cannot stay near \(p_0\) if most of the iodine reacts. The estimate does show that the reaction goes a substantial part of the way. It must also be too high, because a falling iodine pressure weakens the drive to form products.

## Exact solution

**The equilibrium condition.** At fixed temperature and volume, equilibrium is the minimum of the Helmholtz energy. Let the reaction advance by a small amount \(d\xi\), in moles of I₂ consumed. The Helmholtz energy then changes by

\[
dA=\left(\mu_{\mathrm{ZnI_2}}+\tfrac12\mu_{\mathrm{S_2}}-\mu_{\mathrm{I_2}}-\mu_{\mathrm{ZnS}}\right)d\xi ,
\]

and at the minimum the bracket vanishes. For an ideal gas \(\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)\), with \(p^\circ=1\) bar. The chemical potential of the pure solid is simply \(\mu^\circ_{\mathrm{ZnS}}\), since pressures near 1 bar hardly alter it. Collecting the logarithms gives

\[
RT\ln\frac{(p_{\mathrm{ZnI_2}}/p^\circ)(p_{\mathrm{S_2}}/p^\circ)^{1/2}}{p_{\mathrm{I_2}}/p^\circ}
=-\left(\mu^\circ_{\mathrm{ZnI_2}}+\tfrac12\mu^\circ_{\mathrm{S_2}}-\mu^\circ_{\mathrm{I_2}}-\mu^\circ_{\mathrm{ZnS}}\right).
\]

The right side depends on temperature alone, so the pressure ratio on the left is a constant. One power of \(p^\circ\) cancels between ZnI₂ and I₂. The half power belonging to S₂ remains, which is why \(K\) carries the unit bar\(^{1/2}\). The amount of ZnS does not appear, provided that some is present.

**The pressures.** At fixed volume and temperature the pressure of each ideal gas is proportional to its amount. Hence

\[
p_{\mathrm{I_2}}=p_0(1-x),\qquad p_{\mathrm{ZnI_2}}=p_0x,\qquad p_{\mathrm{S_2}}=\frac{p_0x}{2}.
\]

Putting these into \(K\), one factor \(p_0\) cancels and

\[
K=p_0^{1/2}\,\frac{x\,(x/2)^{1/2}}{1-x}
\quad\Longrightarrow\quad
\kappa=\frac{K}{p_0^{1/2}}=\frac{x^{3/2}}{\sqrt2\,(1-x)} .
\tag{1}
\]

**The root.** With \(p_0=1\) bar and \(K=0.5\) bar\(^{1/2}\), \(\kappa=\tfrac12\). Both sides of (1) are positive for \(0<x<1\), so squaring neither loses a root there nor adds one:

\[
\frac14=\frac{x^3}{2(1-x)^2}.
\]

Multiply by \(4(1-x)^2\):

\[
(1-x)^2=2x^3 .
\]

Expand the square, move every term to one side, and group in pairs:

\[
2x^3-x^2+2x-1=x^2(2x-1)+(2x-1)=(2x-1)(x^2+1)=0 .
\]

The factor \(x^2+1\) is never zero for real \(x\). The one real root is therefore

\[
x=\tfrac12 .
\]

Half the iodine is consumed. The equilibrium pressures are 0.5 bar of I₂, 0.5 bar of ZnI₂ and 0.25 bar of S₂, and they return the given constant:

\[
\frac{0.5\times(0.25)^{1/2}}{0.5}=0.5\ \mathrm{bar}^{1/2}.
\]

The total pressure has risen from 1 bar to 1.25 bar, because one molecule of gas is replaced by one and a half.

The answer is also unique for any other positive \(\kappa\). On the right of (1), as \(x\) goes from 0 to 1 the numerator rises and the denominator falls. The quotient climbs steadily from zero to infinity and takes each positive value once.

## Comparison of the estimate with the solution

Solving (1) for the \(x\) in its numerator gives \(x^{3/2}=\sqrt2\,\kappa(1-x)\), or

\[
x=(2\kappa^2)^{1/3}(1-x)^{2/3}=x_{\rm est}\,(1-x)^{2/3}.
\]

The whole difference between estimate and solution is the factor \((1-x)^{2/3}\), which records the loss of iodine. At \(x=\tfrac12\) it equals 0.63, and \(0.79\times0.63=0.50\). The estimate is therefore about 60 % above the true value. It becomes good when \(x\ll1\), that is, when \(\kappa\ll1\).

In the opposite limit, \(\kappa\gg1\), nearly all the iodine reacts. Setting \(x^{3/2}\approx1\) in (1) gives the unreacted fraction

\[
1-x\approx\frac{1}{\sqrt2\,\kappa}.
\]

At \(\kappa=\tfrac12\) this would be 1.4, which is impossible for a fraction. The problem lies between the two limits, and neither can replace the full equation.

## Dependence on pressure and on the constraint

Setting \(x=\tfrac12\) in (1) while leaving \(p_0\) free gives the condition for half consumption:

\[
K=\tfrac12\,p_0^{1/2}.
\]

Half consumption is thus a joint property of \(K\) and the starting pressure. Keep \(K=0.5\) bar\(^{1/2}\) and change \(p_0\), solving (1) numerically:

- At \(p_0=4\) bar, \(\kappa=0.25\) and \(x=0.368\). The small-\(\kappa\) estimate gives \((2\times0.0625)^{1/3}=0.50\).
- At \(p_0=0.1\) bar, \(\kappa=1.58\) and \(x=0.724\). The small-\(\kappa\) estimate exceeds 1 and has failed. The large-\(\kappa\) estimate gives \(1-x\approx0.45\), against the true 0.276.

In this three-species vapour a denser charge is consumed to a smaller fraction, because the reaction increases the number of gas molecules and compression opposes it. Part (c) shows that iodine atoms limit this rule at small charges. The absolute amount consumed still rises with \(p_0\): the product \(xp_0\) is 0.07, 0.5 and 1.5 bar for starting pressures of 0.1, 1 and 4 bar.

Now let the vessel expand so that the total pressure stays at \(P=1\) bar. Per mole of iodine loaded, the gas amounts are \(1-x\), \(x\) and \(x/2\), with sum \(1+x/2\). Each partial pressure is \(P\) times the amount divided by this sum, so

\[
K=P^{1/2}\,\frac{x}{1-x}\left(\frac{x/2}{1+x/2}\right)^{1/2}.
\]

The numerical root for \(K=0.5\) bar\(^{1/2}\) is \(x=0.523\). Expansion dilutes the products and lets the reaction go slightly further. The answer of one half therefore needs the words "at fixed volume".

## The ampoule

The ideal-gas law gives the iodine charge:

\[
n=\frac{p_0V}{RT}=\frac{(10^5\ \mathrm{Pa})(20\times10^{-6}\ \mathrm{m^3})}{(8.314\ \mathrm{J\,mol^{-1}K^{-1}})(1100\ \mathrm K)}=0.2187\ \mathrm{mmol}.
\]

With 253.8 g/mol for I₂ this is 55.5 mg. Half of it reacts, and each mole consumed takes up one mole of ZnS, of molar mass 97.44 g/mol:

\[
m_{\mathrm{ZnS}}=\tfrac12\times0.2187\ \mathrm{mmol}\times97.44\ \mathrm{g/mol}=10.7\ \mathrm{mg}.
\]

The ampoule must hold more ZnS than this. With less, the solid would run out first, and its amount rather than \(K\) would set the extent.

**Temperature error.** Taking the logarithm of (1) and differentiating at fixed \(p_0\) gives

\[
\frac{d\ln K}{dx}=\frac{3}{2x}+\frac{1}{1-x}=3+2=5\quad\text{at }x=\tfrac12 ,
\]

so \(x\) changes by one fifth of a small change in \(\ln K\). Take a rough reaction enthalpy of \(\Delta H=140\) kJ/mol, constant over the interval. For an ampoule 10 K hotter, van 't Hoff's equation gives

\[
\Delta\ln K=\frac{\Delta H}{R}\left(\frac1{1100\ \mathrm K}-\frac1{1110\ \mathrm K}\right)=0.14,
\qquad \Delta x\approx\frac{0.14}{5}=0.028 .
\]

Solving (1) with the changed constants gives \(x=0.528\) at 10 K above and \(x=0.472\) at 10 K below. In both cases \(p_0\) is held at 1 bar.

**Iodine atoms.** At 1100 K some I₂ splits into atoms. Equilibrium requires \(\mu_{\mathrm{I_2}}=2\mu_{\mathrm I}\), which for ideal gases fixes the ratio of number densities \(n_{\mathrm I}^2/n_{\mathrm{I_2}}\) as the ratio of partition functions per volume. Since \(p=nk_BT\),

\[
K_d=\frac{p_{\mathrm I}^2}{p_{\mathrm{I_2}}}
=k_BT\left(\frac{\pi m k_BT}{h^2}\right)^{3/2}\frac{g^2}{q_{\rm rot}q_{\rm vib}}\,e^{-D_0/k_BT}.
\]

Here \(m\) is the atomic mass. The translational factor is \((2\pi mk_BT/h^2)^3\) for two atoms divided by \((4\pi mk_BT/h^2)^{3/2}\) for the molecule of mass \(2m\). The other factors are

\[
q_{\rm rot}=\frac{k_BT}{2hcB},\qquad q_{\rm vib}=\frac1{1-e^{-hc\omega/k_BT}},\qquad g=4+2e^{-hc\Delta/k_BT}.
\]

The inputs are values set for this estimate, not quoted measurements: a dissociation energy \(D_0=1.54\) eV, a rotational constant \(B=0.037\) cm⁻¹, a vibrational wavenumber \(\omega=214\) cm⁻¹ and an atomic level splitting \(\Delta=7600\) cm⁻¹. They give \(K_d=0.0175\) bar in the harmonic, rigid-rotor form. Anharmonicity and rotation–vibration coupling lower this by about 2 %, to 0.0171 bar, which moves \(p_{\mathrm I}\) below by about 0.001 bar and leaves \(x\) unchanged to three digits. Since \(k_BT=0.095\) eV, an error of 0.01 eV in \(D_0\) alone would change \(K_d\) by about 11 %.

From here on, \(p_0=1\) bar means the pressure the charge would have if it were all I₂, and \(x\) is the fraction of the iodine bound to zinc. An atom carries half as much iodine as a molecule, so the balance is

\[
p_0=xp_0+p_{\mathrm{I_2}}+\tfrac12p_{\mathrm I}.
\]

Solved numerically together with \(K\) and \(K_d\), it gives \(p_{\mathrm I}=0.091\) bar and \(x=0.482\). The atoms withdraw iodine from I₂, and less ZnI₂ forms. The effect grows as the charge shrinks: at \(p_0=0.1\) bar, \(x\) is 0.66 instead of 0.724. Below about 0.01 bar, where \(x\) peaks near 0.72, the trend of part (b) reverses and \(x\) falls as \(p_0\) falls, because the reaction with atoms, \(\mathrm{ZnS+2I\rightleftharpoons ZnI_2+\tfrac12S_2}\), reduces the number of gas molecules.

**Other product species.** Sulfur can also form S₃, and ZnI₂ can pair into Zn₂I₄. Their constants are assumed here as round trial values, not data:

\[
\frac{p_{\mathrm{S_3}}}{p_{\mathrm{S_2}}^{3/2}}=0.05\ \mathrm{bar}^{-1/2},\qquad
\frac{p_{\mathrm{Zn_2I_4}}}{p_{\mathrm{ZnI_2}}^2}=0.10\ \mathrm{bar}^{-1}.
\]

Counting atoms gives \(xp_0=p_{\mathrm{ZnI_2}}+2p_{\mathrm{Zn_2I_4}}\) and \(xp_0/2=p_{\mathrm{S_2}}+\tfrac32p_{\mathrm{S_3}}\). Without iodine atoms, S₃ alone raises \(x\) to 0.504 and Zn₂I₄ alone raises it to 0.518, since each removes a product of the main reaction. With both and the iodine atoms together, \(x=0.502\). This return to nearly one half is a cancellation produced by the assumed constants and should not be relied on.

**Smaller effects.** The van der Waals second virial coefficient of iodine, from a rough critical point of 820 K and 120 bar, changes the pressure of 1 bar of pure I₂ by \(-0.12\) %. This does not size the imperfection of ZnI₂ vapour. The consumed ZnS, at a rough density of 4.1 g/cm³, frees 0.013 % of the ampoule volume.

## Relation to real ampoules

Iodine is used to carry ZnS through the vapour when crystals are grown in sealed ampoules, and 1100 K is a rough source temperature for that process. The value \(K=0.5\) bar\(^{1/2}\) is the exercise's own and not a measurement. A growth ampoule breaks the assumption of uniform temperature on purpose. With a positive reaction enthalpy \(K\) is larger at the hot end, so for a charge like this one ZnS enters the vapour there and is deposited where it is cooler. The rule needs I₂ to be the main carrier. Dissociation of I₂ takes about 154 kJ/mol at 1100 K, so with \(\Delta H=140\) kJ/mol the reaction with iodine atoms is slightly exothermic. With these inputs \(x\) responds less to temperature as the charge shrinks, and it falls with rising temperature below about \(6\times10^{-4}\) bar. The shift of 0.028 for 10 K (0.025 once iodine atoms and the rise of \(p_0\) with \(T\) in a sealed ampoule are included) shows how strongly the equilibrium responds, but it applies to a uniformly heated vessel. In a gradient the gas composition varies along the tube, and transport between the ends must be calculated as well. For a uniform ampoule with these inputs, "half" is reliable to about 0.05 in \(x\) (the range is 0.47 to 0.55), provided that the temperature is known to about 10 K and the trial constants for S₃ and Zn₂I₄ are right to within a factor of two. If both constants were ten times larger, \(x\) at 1100 K, with iodine atoms included, would be 0.62.
